\section*{Sum and product rules for coupled plasmon-phonon modes}

\section{The result}

A polar crystal with free electrons and one polar phonon branch has two coupled longitudinal plasmon-phonon modes at long wavelength, with frequencies $\omega_-<\omega_+$. Without damping they satisfy
\begin{equation}
\omega_+^2+\omega_-^2=\omega_p^2+\omega_{LO}^2,\qquad
\omega_+\omega_-=\omega_p\,\omega_{TO}.
\label{rules}
\end{equation}
Here $\omega_{TO}$ and $\omega_{LO}$ are the transverse and longitudinal phonon frequencies of the undoped crystal, and $\omega_p$ is the screened plasma frequency,
\begin{equation}
\omega_p^2=\frac{4\pi n}{\varepsilon_\infty m},
\label{wp}
\end{equation}
with $n$ the electron density, $m$ the band mass and $\varepsilon_\infty$ the dielectric constant due to the bound electrons. The algebra is in atomic units, so $\hbar=1$ and the electron charge is $-1$. In SI units, $\omega_p^2=ne^2/(\varepsilon_0\varepsilon_\infty m)$.

The assumptions are one infrared-active phonon branch, isotropic response, one kind of carrier, and a wavelength long enough for the electrons to respond as a rigid body. Section~\ref{several} extends the rules to several branches, as many oxides require.

\section{Equations of motion}

Let $u$ be the displacement of the positive sublattice relative to the negative one, $M$ the reduced mass of an ion pair, $N$ the number of pairs per volume and $Z>0$ their effective charge. Let $x$ be the common displacement of the free electrons against their fixed neutralizing background. In a macroscopic field $E$,
\begin{align}
\ddot u&=-\omega_{TO}^2u+\frac{Z}{M}E, \label{ion}\\
\ddot x&=-\frac{1}{m}E. \label{electron}
\end{align}
The frequency $\omega_{TO}$ is thus the one the ions have when $E=0$. Short-range forces and local-field effects are contained in $\omega_{TO}$ and $Z$.

The polarization has an ionic, a free-electron and a bound-electron part:
\begin{equation}
P=NZu-nx+\frac{\varepsilon_\infty-1}{4\pi}E .
\end{equation}
Therefore
\begin{equation}
D=E+4\pi P=\varepsilon_\infty E+4\pi(NZu-nx).
\label{D}
\end{equation}
In a longitudinal wave $D$ is parallel to the wavevector $q$. With no external charge, $\nabla\cdot D=0$ becomes $iqD=0$, so $D=0$ and
\begin{equation}
E=-\frac{4\pi}{\varepsilon_\infty}(NZu-nx).
\label{field}
\end{equation}
This field couples the ions to the electrons.

\section{The undoped crystal}

With $n=0$, inserting \eqref{field} in \eqref{ion} gives
\begin{equation}
\ddot u=-(\omega_{TO}^2+\Omega^2)u,\qquad
\Omega^2=\frac{4\pi NZ^2}{\varepsilon_\infty M}.
\end{equation}
The longitudinal phonon frequency is therefore
\begin{equation}
\omega_{LO}^2=\omega_{TO}^2+\Omega^2 .
\label{LO}
\end{equation}
The extra stiffness $\Omega^2$ comes from the field that the ions themselves produce.

\section{Derivation of the two rules}

With electrons present, \eqref{field} turns the equations of motion into
\begin{align}
\ddot u&=-(\omega_{TO}^2+\Omega^2)u+\frac{4\pi Zn}{\varepsilon_\infty M}x,\\
\ddot x&=\frac{4\pi NZ}{\varepsilon_\infty m}u-\omega_p^2x .
\end{align}
The cross terms become equal in the scaled coordinates $U=\sqrt{NM}\,u$ and $X=\sqrt{nm}\,x$. In the first equation the coefficient of $X$ is
\begin{equation}
\frac{4\pi Zn}{\varepsilon_\infty M}\sqrt{\frac{NM}{nm}}
=\frac{4\pi Z}{\varepsilon_\infty}\sqrt{\frac{Nn}{Mm}}
=\Omega\,\omega_p ,
\end{equation}
and in the second the coefficient of $U$ is
\begin{equation}
\frac{4\pi NZ}{\varepsilon_\infty m}\sqrt{\frac{nm}{NM}}
=\frac{4\pi Z}{\varepsilon_\infty}\sqrt{\frac{Nn}{Mm}}
=\Omega\,\omega_p .
\end{equation}
For motion at frequency $\omega$, $\ddot U=-\omega^2U$ and $\ddot X=-\omega^2X$, so that
\begin{equation}
\begin{pmatrix}\omega_{LO}^2&-\Omega\omega_p\\-\Omega\omega_p&\omega_p^2\end{pmatrix}
\begin{pmatrix}U\\X\end{pmatrix}
=\omega^2\begin{pmatrix}U\\X\end{pmatrix}.
\label{matrix}
\end{equation}
The sum of the eigenvalues is the trace, which gives the first rule. Their product is the determinant:
\begin{equation}
\omega_+^2\omega_-^2=\omega_{LO}^2\omega_p^2-\Omega^2\omega_p^2
=\omega_p^2\omega_{TO}^2 ,
\end{equation}
where the last step uses \eqref{LO}. The trace and determinant are positive, so both squared frequencies are positive. Taking positive square roots gives the second rule.

Write $S=\omega_p^2+\omega_{LO}^2$ and $Q=\omega_p\omega_{TO}$. Since $(\omega_+\pm\omega_-)^2=S\pm2Q$,
\begin{equation}
\omega_\pm=\tfrac12\left(\sqrt{S+2Q}\pm\sqrt{S-2Q}\right).
\label{explicit}
\end{equation}

\section{Which dielectric constant screens the plasma}

The modes can also be found from the dielectric function. For a field varying as $e^{-i\omega t}$, \eqref{ion} and \eqref{electron} give
\begin{equation}
u=\frac{ZE}{M(\omega_{TO}^2-\omega^2)},\qquad x=\frac{E}{m\omega^2}.
\end{equation}
Inserting these in \eqref{D} and dividing by $E$,
\begin{equation}
\varepsilon(\omega)=\varepsilon_\infty\left[1+\frac{\Omega^2}{\omega_{TO}^2-\omega^2}-\frac{\omega_p^2}{\omega^2}\right].
\label{eps}
\end{equation}
The condition $D=0$ with $E\neq0$ is $\varepsilon(\omega)=0$. Multiplying the bracket by $-\omega^2(\omega_{TO}^2-\omega^2)$ and using \eqref{LO} gives
\begin{equation}
\omega^4-(\omega_{LO}^2+\omega_p^2)\omega^2+\omega_p^2\omega_{TO}^2=0,
\label{quartic}
\end{equation}
which has the same sum and product of roots.

For the undoped crystal at $\omega=0$, \eqref{eps} gives the static constant $\varepsilon_s=\varepsilon_\infty\omega_{LO}^2/\omega_{TO}^2$. It must not replace $\varepsilon_\infty$ in \eqref{wp}, because the ions already appear as a separate term in \eqref{eps} and would be counted twice.

\section{Bounds, limits and character of the modes}

Let $F(\lambda)$ be the left side of \eqref{quartic} with $\lambda=\omega^2$. Substitution gives
\begin{equation}
F(\omega_{TO}^2)=-\omega_{TO}^2\Omega^2,\qquad
F(\omega_{LO}^2)=F(\omega_p^2)=-\omega_p^2\Omega^2 .
\end{equation}
An upward parabola is negative between its roots, so all three arguments lie between $\omega_-^2$ and $\omega_+^2$. Hence $\omega_-$ is below both $\omega_{TO}$ and $\omega_p$, and $\omega_+$ is above both $\omega_{LO}$ and $\omega_p$. No mode lies between $\omega_{TO}$ and $\omega_{LO}$ at any density in this model.

\emph{Low density.} For $\omega_p\ll\omega_{LO}$, the sum rule and $\omega_-<\omega_p$ give $\omega_+\to\omega_{LO}$. The product rule then gives
\begin{equation}
\omega_-\to\omega_p\frac{\omega_{TO}}{\omega_{LO}}
=\sqrt{\frac{4\pi n}{\varepsilon_s m}} .
\end{equation}
The plasmon is now so slow that the ions follow its field, and static screening emerges from the result.

\emph{High density.} For $\omega_p\gg\omega_{LO}$, the sum rule and $\omega_-<\omega_{TO}$ give $\omega_+\to\omega_p$, and so $\omega_-\to\omega_{TO}$. The electrons follow the slow ions and cancel the field that had raised the longitudinal phonon above $\omega_{TO}$.

The second row of \eqref{matrix} gives the ratio of amplitudes,
\begin{equation}
\frac XU=-\frac{\Omega\omega_p}{\omega^2-\omega_p^2}.
\end{equation}
In the upper mode $X/U<0$, so the polarizations $NZu$ and $-nx$ add and stiffen the motion. In the lower mode they oppose each other.

The phonon share of the kinetic energy is $U^2/(U^2+X^2)$. The secular equation of \eqref{matrix} is $(\omega^2-\omega_{LO}^2)(\omega^2-\omega_p^2)=\Omega^2\omega_p^2$, and with it
\begin{equation}
\frac{U^2}{U^2+X^2}=\frac{\omega^2-\omega_p^2}{2\omega^2-\omega_{LO}^2-\omega_p^2}.
\end{equation}
For the upper mode the denominator is $2\omega_+^2-S=\omega_+^2-\omega_-^2$, so its share is
\begin{equation}
s_+=\frac{\omega_+^2-\omega_p^2}{\omega_+^2-\omega_-^2},
\label{share}
\end{equation}
and the same steps give $1-s_+$ for the lower mode.

\section{Several polar branches}
\label{several}

Many oxides have several infrared-active branches $j=1,\dots,r$. If the response is isotropic, the lattice adds one resonance per branch. The undoped dielectric function then has poles at $\omega_{TO,j}$, zeros at $\omega_{LO,j}$ and the limit $\varepsilon_\infty$ at high frequency. With free electrons, the zeros obey
\begin{equation}
\prod_j\frac{\omega_{LO,j}^2-\omega^2}{\omega_{TO,j}^2-\omega^2}-\frac{\omega_p^2}{\omega^2}=0 .
\end{equation}
Clearing denominators and writing $\lambda=\omega^2$,
\begin{equation}
\lambda\prod_j(\lambda-\omega_{LO,j}^2)-\omega_p^2\prod_j(\lambda-\omega_{TO,j}^2)=0 .
\end{equation}
The coefficient of $\lambda^r$ and the constant term give, for the $r+1$ modes,
\begin{equation}
\sum_i\omega_i^2=\omega_p^2+\sum_j\omega_{LO,j}^2,\qquad
\prod_i\omega_i=\omega_p\prod_j\omega_{TO,j}.
\end{equation}
For $r=1$ these are the rules \eqref{rules}.

\section{What damping changes}

Add $-\Gamma\dot u$ to \eqref{ion} and $-\gamma\dot x$ to \eqref{electron}. The secular equation becomes
\begin{equation}
(\omega^2+i\Gamma\omega-\omega_{LO}^2)(\omega^2+i\gamma\omega-\omega_p^2)=\Omega^2\omega_p^2 ,
\end{equation}
or, multiplied out,
\begin{multline}
\omega^4+i(\gamma+\Gamma)\omega^3-(S+\gamma\Gamma)\omega^2\\
-i(\gamma\omega_{LO}^2+\Gamma\omega_p^2)\omega+\omega_p^2\omega_{TO}^2=0 .
\end{multline}
The displacements are real, so each root $\omega$ has a partner $-\omega^*$. If both modes still oscillate, the four roots are $\omega_\pm$ and $-\omega_\pm^*$. Their product is $|\omega_+|^2|\omega_-|^2$, and the constant term gives
\begin{equation}
|\omega_+||\omega_-|=\omega_p\omega_{TO}.
\end{equation}
The product rule survives for the moduli. The sum of the squared roots is the square of their sum minus twice the sum of their pair products:
\begin{equation}
2\,\mathrm{Re}(\omega_+^2+\omega_-^2)=-(\gamma+\Gamma)^2+2(S+\gamma\Gamma).
\end{equation}
Hence
\begin{equation}
\mathrm{Re}(\omega_+^2+\omega_-^2)=\omega_p^2+\omega_{LO}^2-\tfrac12(\gamma^2+\Gamma^2).
\end{equation}

\section{Worked example: n-type InP}

InP is not an oxide. It serves here because it has one polar branch and its conduction-band minimum lies at the zone centre, where cubic symmetry makes the mass isotropic. The inputs are rough typical values: $n=10^{18}$ cm$^{-3}$, $m=0.08$ electron masses, $\varepsilon_\infty=9.6$, $\omega_{TO}=0.038$ eV and $\omega_{LO}=0.043$ eV. Equation \eqref{wp} gives $\omega_p=0.042372$ eV, close to $\omega_{LO}$. More digits are carried than the inputs deserve, so that the arithmetic can be followed:
\begin{align}
S&=0.042372^2+0.043^2=0.0036444\ \text{eV}^2,\\
Q&=0.042372\times0.038=0.0016101\ \text{eV}^2 .
\end{align}
The square roots in \eqref{explicit} are $\sqrt{0.0068646}=0.08285$ eV and $\sqrt{0.0004242}=0.02060$ eV. Half their difference and half their sum are
\begin{equation}
\omega_-=0.0311\ \text{eV}\ (251\ \text{cm}^{-1}),\qquad
\omega_+=0.0517\ \text{eV}\ (417\ \text{cm}^{-1}).
\end{equation}
As a test, the equations of motion were integrated in time with these inputs and the two frequencies read from the ion displacement. Their squares sum to 0.0036444 eV$^2$ and their product is 0.0016101 eV$^2$, as the rules require. Using $\varepsilon_s=12.293$ in $\omega_p$ would give a sum of 0.0032511 eV$^2$, which is 11\% too low.

By \eqref{share} the phonon share is 0.52 in the upper mode and 0.48 in the lower. Neither can be called the plasmon or the phonon. With the other inputs fixed, $n=10^{17}$ cm$^{-3}$ gives modes at 0.0117 and 0.0435 eV, the upper one near $\omega_{LO}$. At $10^{19}$ cm$^{-3}$ they lie at 0.0375 and 0.1356 eV, near $\omega_{TO}$ and $\omega_p=0.1340$ eV. These values illustrate the two limits and are less accurate for real InP. At $10^{19}$ cm$^{-3}$ the nonparabolic band described below lowers the upper mode by about 10\%, to 0.122 eV. At $10^{17}$ cm$^{-3}$ the damping used below lowers the lower mode by about 5\%, and the nonparabolic band at 300 K lowers it by about 4\%.

\section{Size of the neglected effects}

\emph{Damping.} A mobility $\mu=2000$ cm$^2$/Vs gives $\gamma=1/(m\mu)=0.0072$ eV, and the phonon damping is taken as 0.0004 eV. The real parts of the mode frequencies become 0.0312 and 0.0515 eV, shifts below 0.5\% of the undamped values. The imaginary parts are about $-0.002$ eV.

\emph{Nonparabolic band.} In a uniform field every electron changes its wavevector at the same rate. The mean acceleration therefore contains $1/m_{\rm opt}=\langle\partial^2W/\partial k_z^2\rangle$, averaged over the occupied states of band energy $W(k)$. In a parabolic band this is $1/m$ for every state, and temperature has no direct effect on the modes at $q=0$. For a gap $E_g=1.35$ eV, take the model band $W(1+\alpha W)=k^2/2m$ with $\alpha=(1-m)^2/E_g$. At 300 K it gives $m_{\rm opt}=0.088$. The modes fall to 0.0303 and 0.0506 eV, by 2.6\% and 2.2\%. This is the largest of the shifts computed here.

\emph{Finite thickness.} An electron with velocity $v_z$ along $q$ sees the frequency $\omega-qv_z$, so $1/\omega^2$ in the electron term becomes
\begin{equation}
\left\langle\frac1{(\omega-qv_z)^2}\right\rangle
\simeq\frac1{\omega^2}\left(1+\frac{3q^2\langle v_z^2\rangle}{\omega^2}\right)
=\frac1{\omega^2}\left(1+\frac{q^2\langle v^2\rangle}{\omega^2}\right).
\end{equation}
The linear term averages to zero, and isotropy gives $3\langle v_z^2\rangle=\langle v^2\rangle$. This classical expansion needs $qv\ll\omega$ and omits quantum recoil. For a film of thickness $d=200$ nm, the lowest standing wave between hard walls has $q=\pi/d=0.0157$ nm$^{-1}$. The full free-electron response at 300 K then puts the modes at 0.0313 and 0.0518 eV, upward shifts of 0.6\% and 0.2\%.

\emph{Frequency dependence of $\varepsilon_\infty$.} All interband transitions lie at or above $E_g$, so the relative change of $\varepsilon_\infty$ at the upper mode is at most about $(\omega_+/E_g)^2=0.0015$. This is an upper estimate, not a computed shift. Most of the absorption strength lies well above the gap, which makes the true change several times smaller.

\section{Use for real films}

Solving the product rule for the density gives
\begin{equation}
n=\frac{\varepsilon_\infty m}{4\pi}\left(\frac{\omega_+\omega_-}{\omega_{TO}}\right)^2 .
\end{equation}
This requires a small wavevector. In Raman backscattering from InP with visible light, $q$ is roughly 0.07 to 0.10 nm$^{-1}$, depending on the laser line, which is several times the film value above. For the example at 300 K and $q=0.08$ nm$^{-1}$, the free-electron response without collisions puts the peaks of the loss function $-\mathrm{Im}(1/\varepsilon)$ near 0.035 and 0.056 eV, and the formula would give a density more than 40\% too high. With the electron damping of the previous section included in the number-conserving relaxation-time (Mermin) form, the peaks lie near 0.033 and 0.055 eV, and the density would be about 30\% too high.

At small $q$, if the real parts of the damped frequencies are inserted, the example returns $9.95\times10^{17}$ cm$^{-3}$, which is 0.5\% below the true input. A spectrum gives peaks instead. Those of the damped loss function at $q=0$ lie near 0.0309 and 0.0516 eV and return a density about 2\% too low. An allowed Raman spectrum is not the loss function, because scattering by the ion displacement interferes with scattering by the field. For a Faust-Henry coefficient of $-0.5$, a rough value for InP, the lower peak moves to about 0.032 eV at $q=0$ and about 0.037 eV at $q=0.08$ nm$^{-1}$, and the density comes out about 7\% and nearly 60\% too high. The mass matters as well. The modes determine $n/m_{\rm opt}$, so using 0.080 where 0.088 applies makes the inferred density about 9\% too low.

For InP at $n=10^{18}$ cm$^{-3}$ and the film wavevector, each neglected effect computed in the previous section moves the modes by less than 3\%. A doped oxide film can depart further from the model, through several polar branches, anisotropy and lower mobility. Take $m=0.3$ and $\mu=50$ cm$^2$/Vs as rough values for such a film. Since $\gamma\propto1/(m\mu)$, the damping rises to $0.00724\times160/15=0.077$ eV. An uncoupled plasmon obeys $\omega^2+i\gamma\omega-\omega_p^2=0$ and stops oscillating at $\gamma=2\omega_p$, which is 0.085 eV for the plasma frequency of the example. With the damping of such a film, a plasmon of that frequency is barely a resonance. The undamped rules should then not be applied to peak positions. The measured spectrum should be compared with one computed from the damped dielectric function. Its complex zeros are not enough, because at such damping their real parts differ from the peak positions. For this uncoupled plasmon the zero has a real part of about 0.017 eV, while the loss function $-\mathrm{Im}(1/\varepsilon)$ peaks near 0.027 eV. For the InP example, the numerical output lists the undamped modes at the three densities and, at $10^{18}$ cm$^{-3}$, the modes with each neglected effect computed in the previous section.

\section*{Calculated quantities}
\begin{verbatim}
INPUTS, rough values for n-type InP
electron density: 1e+18 cm^-3
band mass: 0.08 electron masses
eps_inf: 9.6
TO phonon energy: 0.038 eV
LO phonon energy: 0.043 eV
band gap: 1.35 eV
mobility: 2000 cm^2/Vs
phonon damping: 0.0004 eV
temperature: 300 K
film thickness: 200 nm
lattice constant: 0.587 nm
UNDAMPED MODES
static dielectric constant: 12.293
ion effective charge: 2.52 e
screened plasma energy: 0.042372 eV
sum of squares, rule: 0.0036444 eV^2
sum of squares, motion: 0.0036444 eV^2
sum if wp used eps_static: 0.0032511 eV^2
product, rule: 0.0016101 eV^2
product, motion: 0.0016101 eV^2
lower mode: 0.03113 eV = 251.1 cm^-1
lower mode phonon share: 0.484
upper mode: 0.05172 eV = 417.2 cm^-1
upper mode phonon share: 0.516
DENSITY SCAN: density cm^-3, plasma, lower, upper in eV
1e+17 0.01340 0.01171 0.04349
1e+18 0.04237 0.03113 0.05172
1e+19 0.13399 0.03754 0.13562
NEGLECTED EFFECTS
electron damping: 0.00724 eV
damped lower: real 0.03117, -imag 0.00198 eV
damped upper: real 0.05151, -imag 0.00184 eV
product of damped moduli: 0.0016101 eV^2
density from damped real parts: 9.947e+17 cm^-3
Fermi energy, parabolic, 0 K: 0.0456 eV
thermal energy: 0.0259 eV
nonparabolic optical mass: 0.08826 electron masses
nonparabolic lower mode: 0.03031 eV
nonparabolic upper mode: 0.05057 eV
film wavevector pi/d: 0.01571 nm^-1
finite-thickness lower mode: 0.03133 eV
finite-thickness upper mode: 0.05184 eV
eps_inf dispersion scale (upper/gap)^2: 0.0015
\end{verbatim}
